# Four or six valence bands: split-off coupling in silicon and GaAs: test program

```python
# Result under test: the four-band (j=3/2) Luttinger dispersion departs from the
# six-band one by a relative error eta at the four-band hole energy
#   E_fail = e*Delta/d,  d = x - (2 D^2 x + det T)/(x^2 - D^2),
#   e = gamma1 + s*D,  x = s*D - eta*e,  s = +1 light hole (LH), -1 heavy hole (HH).
# Delta: spin-orbit splitting; T: traceless anisotropic part of the p-orbital
# matrix for unit direction n; D: half the HH-LH splitting divided by q.
# Hole energies are positive downward; q = hbar^2 k^2/(2 m0) is an energy in meV,
# and wave vectors inside the program are scaled so that their square is q.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

gammas = {"Si": (4.285, 0.339, 1.446), "GaAs": (6.98, 2.06, 2.93)}  # empirical inputs
deltas = {"Si": 44.0, "GaAs": 341.0}                                # meV, inputs
directions = {"001": np.array([0, 0, 1.0]),
              "110": np.array([1, 1, 0]) / np.sqrt(2),
              "111": np.array([1, 1, 1]) / np.sqrt(3)}
temperature = 300.0
kT = const.k * temperature / const.e * 1e3
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18   # meV nm^2

# Spin-orbit projector on the j=1/2 doublet, built from L=1 and Pauli matrices
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_sigma = sum(np.kron(-1j * levi[a], pauli[a]) for a in range(3))
P_so = (np.eye(6) - L_sigma) / 3
assert np.allclose(P_so @ P_so, P_so) and np.isclose(np.trace(P_so).real, 2)
basis = np.linalg.eigh(P_so)[1]
quartet, doublet = basis[:, :4], basis[:, 4:]


def six_band(k, g, delta):
    """Six-band hole Hamiltonian for an array of scaled wave vectors."""
    k = np.asarray(k, float)
    g1, g2, g3 = g
    q = np.sum(k**2, axis=-1)[..., None, None]
    outer = k[..., :, None] * k[..., None, :]
    eye = np.eye(3)
    orb = (g1 - 2 * g2) * q * eye + 6 * g2 * outer * eye + 6 * g3 * outer * (1 - eye)
    full = np.einsum("...ij,ab->...iajb", orb, np.eye(2))
    return full.reshape(k.shape[:-1] + (6, 6)) + delta * P_so


def half_splitting(n, g):
    x, y, z = np.moveaxis(np.asarray(n)**2, -1, 0)
    return np.sqrt(4 * g[1]**2 + 12 * (g[2]**2 - g[1]**2) * (x*y + y*z + z*x))


def det_T(n, g):
    t = g[1] * (6 * n**2 - 2)
    a, b, c = 6 * g[2] * np.array([n[1]*n[2], n[2]*n[0], n[0]*n[1]])
    return t[0]*t[1]*t[2] + 2*a*b*c - t[0]*a*a - t[1]*b*b - t[2]*c*c


def lh_share(n, g):
    return 0.5 * (1 + det_T(n, g) / (2 * half_splitting(n, g)**3))


def fail_energy(n, g, delta, s, eta):
    D = half_splitting(n, g)
    e = g[0] + s * D
    x = s * D - eta * e
    if s > 0 and x <= -D:
        return np.inf
    d = x - (2 * D**2 * x + det_T(n, g)) / (x**2 - D**2)
    return e * delta / d if d > 0 else np.inf


def energy_ratio(q, n, g, delta, s):
    """Six-band over four-band hole energy from diagonalization."""
    band = 2 if s > 0 else 0
    e6 = np.linalg.eigvalsh(six_band(np.sqrt(q) * n, g, delta))[band]
    h4 = quartet.conj().T @ six_band(np.sqrt(q) * n, g, 0.0) @ quartet
    return e6 / np.linalg.eigvalsh(h4)[band]


# Spin-3/2 matrices for the usual invariant form of the four-band model
m = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
J = [(J_plus + J_plus.T) / 2, (J_plus - J_plus.T) / 2j, np.diag(m)]

rng = np.random.default_rng(4)
for name, g in gammas.items():
    delta = deltas[name]
    for trial in range(12):
        n = rng.normal(size=3)
        n /= np.linalg.norm(n)
        q = rng.uniform(2, 60)
        D, detT = half_splitting(n, g), det_T(n, g)
        H = six_band(np.sqrt(q) * n, g, delta)
        # four-band energies: projection, spin-3/2 form, closed formula
        e4 = np.linalg.eigvalsh(quartet.conj().T @ H @ quartet)
        HJ = (g[0] + 2.5 * g[1]) * np.eye(4, dtype=complex)
        for i in range(3):
            HJ -= 2 * g[1] * n[i]**2 * J[i] @ J[i]
            j = (i + 1) % 3
            HJ -= 2 * g[2] * n[i] * n[j] * (J[i] @ J[j] + J[j] @ J[i])
        closed = q * (g[0] + D * np.array([-1, -1, 1, 1]))
        assert np.allclose(e4, closed) and np.allclose(q * np.linalg.eigvalsh(HJ), closed)
        # strength of the coupling and its share on the light hole
        C = doublet.conj().T @ H @ quartet
        assert np.allclose(C @ C.conj().T, 2 * D**2 * q**2 * np.eye(2))
        vec4 = np.linalg.eigh(quartet.conj().T @ H @ quartet)[1]
        share = np.linalg.norm(C @ vec4[:, 2:])**2 / np.linalg.norm(C)**2
        assert np.isclose(share, lh_share(n, g))
        # exact cubic against the six-band spectrum
        d = delta / q
        roots = np.sort(np.roots([1, -d, -3 * D**2, d * D**2 - detT]).real)
        assert np.allclose(np.repeat(q * (g[0] + roots), 2), np.linalg.eigvalsh(H), atol=1e-6)
        # the error grows monotonically with k
        for s in (1, -1):
            r = [energy_ratio(v, n, g, delta, s) for v in np.geomspace(0.1, 1e3, 25)]
            assert np.all(np.diff(r) < 1e-10)

    for label, n in directions.items():
        D = half_splitting(n, g)
        for s in (1, -1):
            e = g[0] + s * D
            if s < 0 and label != "110":      # heavy hole must be exactly uncoupled
                assert abs(energy_ratio(50.0, n, g, delta, s) - 1) < 1e-10
                assert np.isinf(fail_energy(n, g, delta, s, 0.1))
                continue
            for eta in (0.05, 0.10):
                q_root = brentq(lambda q: energy_ratio(q, n, g, delta, s) - 1 + eta,
                                1e-4 * delta, 1e3 * delta, xtol=1e-10)
                assert np.isclose(e * q_root, fail_energy(n, g, delta, s, eta), rtol=1e-6)
                if label != "110":
                    gam = g[1] if label == "001" else g[2]
                    r = gam / (g[0] + 2 * gam)
                    short = eta * delta / ((4 * r - eta) * (2 * r + eta))
                    assert np.isclose(e * q_root, short, rtol=1e-6)
            w = lh_share(n, g) if s > 0 else 1 - lh_share(n, g)
            small = 1e-3
            estimate = small * delta * e**2 / (2 * D**2 * w)
            assert abs(estimate / fail_energy(n, g, delta, s, small) - 1) < 0.02
        if label != "110":                    # saturation of the light-hole error
            gam = g[1] if label == "001" else g[2]
            limit = 1 - energy_ratio(1e6 * delta, n, g, delta, 1)
            assert abs(limit - 4 * gam / (g[0] + 2 * gam)) < 1e-4


def density_ratio(g, delta_over_kT, n_theta=20):
    """Nondegenerate hole density, six-band over four-band: all bands, top two."""
    u, wu = np.polynomial.legendre.leggauss(n_theta)
    v, wv = np.polynomial.legendre.leggauss(n_theta // 2)
    cos_t, phi = np.meshgrid((u + 1) / 2, (v + 1) * np.pi / 8, indexing="ij")
    weight = np.outer(wu, wv).ravel() / 4
    sin_t = np.sqrt(1 - cos_t**2)
    n = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t], -1).reshape(-1, 3)
    step = 0.1
    k = np.arange(1, 112) * step
    E = np.linalg.eigvalsh(six_band(n[:, None, :] * k[None, :, None], g, delta_over_kT))
    assert E.min() > 0
    radial = step * np.einsum("k,akb->ab", k**2, np.exp(-E))
    per_band = weight @ radial
    D = half_splitting(n, g)
    four = 2 * np.sqrt(np.pi) / 4 * (weight @ ((g[0] - D)**-1.5 + (g[0] + D)**-1.5))
    return per_band.sum() / four, per_band[:4].sum() / four


density = {}
for name, g in gammas.items():
    assert abs(density_ratio(g, 1e6)[0] - 1) < 1e-3   # uncoupled limit
    for source, delta in deltas.items():
        density[name, source] = density_ratio(g, delta / kT)
    fine = density_ratio(g, deltas[name] / kT, 28)
    assert np.allclose(fine, density[name, name], rtol=2e-3)
    assert density[name, "Si"][0] > density[name, "GaAs"][0]   # smaller Delta, larger error
assert density["Si", "Si"][0] - 1 > density["GaAs", "GaAs"][0] - 1

print(f"kT at {temperature:.0f} K: {kT:.2f} meV; mean energy 3kT/2: {1.5*kT:.1f} meV")
for name, g in gammas.items():
    print(f"{name} inputs: gamma1,2,3 = {g[0]}, {g[1]}, {g[2]}; Delta = {deltas[name]:.0f} meV")
E4 = 40.0
n = directions["111"]
print(f"Light hole along [111] at four-band energy {E4:.0f} meV:")
for name, g in gammas.items():
    q = E4 / (g[0] + half_splitting(n, g))
    H = six_band(np.sqrt(q) * n, g, deltas[name])
    coupling = np.linalg.svd(doublet.conj().T @ H @ quartet)[1][0]
    so_level = np.trace(doublet.conj().T @ H @ doublet).real / 2
    E, V = np.linalg.eigh(H)
    admixture = np.linalg.norm(doublet.conj().T @ V[:, 2])**2
    print(f" {name}: q = {q:.3f} meV, k = {np.sqrt(q/hbar2_2m):.3f} 1/nm")
    print(f" {name}: coupling = {coupling:.2f} meV, SO-LH separation = {so_level-E4:.1f} meV")
    print(f" {name}: six-band LH energy = {E[2]:.2f} meV, error = {100*(1-E[2]/E4):.1f} %")
    print(f" {name}: split-off admixture = {100*admixture:.2f} %")
print("D, LH share of coupling, four-band e_LH and e_HH (dimensionless):")
for name, g in gammas.items():
    for label, n in directions.items():
        D = half_splitting(n, g)
        print(f" {name} [{label}]: {D:.3f}, {lh_share(n, g):.3f}, {g[0]+D:.3f}, {g[0]-D:.3f}")
print("Failure energy E4 at 5 % and 10 % error (inf = never):")
for name, g in gammas.items():
    for label, n in directions.items():
        f = [fail_energy(n, g, deltas[name], s, eta) for s in (1, -1) for eta in (0.05, 0.10)]
        print(f" {name} [{label}]: LH {f[0]:.1f}, {f[1]:.1f} meV; HH {f[2]:.1f}, {f[3]:.1f} meV")
print(f"Delta ratio GaAs/Si: {deltas['GaAs']/deltas['Si']:.2f}")
for label, n in directions.items():
    lh = [fail_energy(n, gammas[x], deltas[x], 1, 0.1) for x in ("Si", "GaAs")]
    print(f" LH 10 % failure-energy ratio GaAs/Si [{label}]: {lh[1]/lh[0]:.2f}")
hh = [fail_energy(directions["110"], gammas[x], deltas[x], -1, 0.1) for x in ("Si", "GaAs")]
print(f" HH 10 % failure-energy ratio GaAs/Si [110]: {hh[1]/hh[0]:.2f}")
for name, g in gammas.items():
    sat = [100 * 4 * v / (g[0] + 2 * v) for v in g[1:]]
    print(f"{name} largest LH error: [001] {sat[0]:.1f} %, [111] {sat[1]:.1f} %")
print("Hole density at 300 K, six-band/four-band (all bands; without SO band):")
for (name, source), (total, top) in density.items():
    print(f" {name} gammas, Delta = {deltas[source]:.0f} meV: {total:.3f}; {top:.3f}")
print("all tests passed")
```

It prints:

```
kT at 300 K: 25.85 meV; mean energy 3kT/2: 38.8 meV
Si inputs: gamma1,2,3 = 4.285, 0.339, 1.446; Delta = 44 meV
GaAs inputs: gamma1,2,3 = 6.98, 2.06, 2.93; Delta = 341 meV
Light hole along [111] at four-band energy 40 meV:
 Si: q = 5.573 meV, k = 0.382 1/nm
 Si: coupling = 22.79 meV, SO-LH separation = 27.9 meV
 Si: six-band LH energy = 27.22 meV, error = 31.9 %
 Si: split-off admixture = 23.91 %
 GaAs: q = 3.115 meV, k = 0.286 1/nm
 GaAs: coupling = 25.82 meV, SO-LH separation = 322.7 meV
 GaAs: six-band LH energy = 37.95 meV, error = 5.1 %
 GaAs: split-off admixture = 0.63 %
D, LH share of coupling, four-band e_LH and e_HH (dimensionless):
 Si [001]: 0.678, 1.000, 4.963, 3.607
 Si [110]: 2.527, 0.696, 6.812, 1.758
 Si [111]: 2.892, 1.000, 7.177, 1.393
 GaAs [001]: 4.120, 1.000, 11.100, 2.860
 GaAs [110]: 5.477, 0.958, 12.457, 1.503
 GaAs [111]: 5.860, 1.000, 12.840, 1.120
Failure energy E4 at 5 % and 10 % error (inf = never):
 Si [001]: LH 52.8, 107.4 meV; HH inf, inf meV
 Si [110]: LH 10.9, 21.4 meV; HH 1.8, 3.7 meV
 Si [111]: LH 6.4, 12.4 meV; HH inf, inf meV
 GaAs [001]: LH 58.5, 112.7 meV; HH inf, inf meV
 GaAs [110]: LH 43.9, 84.8 meV; HH 15.4, 31.2 meV
 GaAs [111]: LH 39.0, 75.4 meV; HH inf, inf meV
Delta ratio GaAs/Si: 7.75
 LH 10 % failure-energy ratio GaAs/Si [001]: 1.05
 LH 10 % failure-energy ratio GaAs/Si [110]: 3.97
 LH 10 % failure-energy ratio GaAs/Si [111]: 6.08
 HH 10 % failure-energy ratio GaAs/Si [110]: 8.51
Si largest LH error: [001] 27.3 %, [111] 80.6 %
GaAs largest LH error: [001] 74.2 %, [111] 91.3 %
Hole density at 300 K, six-band/four-band (all bands; without SO band):
 Si gammas, Delta = 44 meV: 2.423; 2.395
 Si gammas, Delta = 341 meV: 1.173; 1.173
 GaAs gammas, Delta = 44 meV: 2.447; 2.438
 GaAs gammas, Delta = 341 meV: 1.158; 1.158
all tests passed
```
